# Trap-energy window at the second capacitance rise of Al2O3/AlGaN/GaN capacitors

## Problem

A capacitor consists of a gate, 20 nm of Al2O3, 20 nm of AlGaN, and GaN with a grounded electron channel at the AlGaN/GaN junction. As the gate voltage is raised, the capacitance first rises when the channel forms. It rises a second time when the conduction-band edge at the oxide/AlGaN interface comes close enough to the Fermi level for electrons from the channel to reach that interface. Traps at the interface make the onset of this second rise depend on frequency.

Take $T=300$ K, so $kT=0.02585$ eV, and the following model parameters: electron mass $0.22\,m_e$, capture cross section $\sigma=10^{-14}$ cm², flat trap density $D=2\times10^{12}$ eV⁻¹cm⁻², and relative permittivities 9.0 (oxide) and 9.5 (AlGaN).

1. Derive the small-signal capacitance of the traps from their rate equation.
2. Show that, for constant cross section, measuring at 1 kHz and at 1 MHz spans a trap-energy window of 0.18 eV. Where does the window lie, and how sharp are its edges?
3. Show that the measured capacitance rise is displaced by the same energy, and find the displacement in gate voltage.
4. What happens if the cross section depends on trap depth?
5. Which other effects can change the window, and by how much?

## Solution

### 1. Response of the traps

Let $E>0$ be the depth of a trap below the AlGaN band edge at the interface, and $u>0$ the depth of the Fermi level below the same edge. For $u\gg kT$ the electron density there is $n_s=N_Ce^{-u/kT}$. A trap with occupation $\phi$ captures and emits electrons at the rate

$$\frac{d\phi}{dt}=\sigma v\,[\,n_s(1-\phi)-n_1\phi\,],\qquad n_1=N_Ce^{-E/kT},$$

where $v$ is the mean thermal speed. The emission term follows from detailed balance: the rate must vanish at the equilibrium occupation

$$\phi_0=\frac{n_s}{n_s+n_1}=\frac{1}{1+e^{(u-E)/kT}} .$$

The trap degeneracy factor is set to one. Another value would relabel all depths $E$ by the same constant.

Now let the interface potential oscillate as $\delta\psi\,e^{i\omega t}$. A positive $\delta\psi$ lowers the band edge, so $\delta u=-q\,\delta\psi$ and $\delta n_s=n_s\,q\,\delta\psi/kT$. This assumes that the channel supplies electrons fast enough to keep the Fermi level at the interface fixed. To first order,

$$i\omega\,\delta\phi=\sigma v\,[\,(1-\phi_0)\,\delta n_s-(n_s+n_1)\,\delta\phi\,].$$

Since $n_s+n_1=n_s/\phi_0$, multiplication by $\phi_0\tau$ with $\tau=1/(\sigma v n_s)$ gives

$$i\omega\tau\phi_0\,\delta\phi=\phi_0(1-\phi_0)\frac{q\,\delta\psi}{kT}-\delta\phi ,$$

$$\delta\phi=\frac{\phi_0(1-\phi_0)}{1+i\omega\tau\phi_0}\,\frac{q\,\delta\psi}{kT}.$$

The trap capacitance is the trapped charge $q\int D\,\delta\phi\,dE$ divided by $\delta\psi$. At fixed $u$, $d\phi_0/dE=\phi_0(1-\phi_0)/kT$. If the ends of the gap are many $kT$ away, $\phi_0$ runs from 0 to 1, and with $x=\omega\tau$

$$C_{it}=q^2D\int_0^1\frac{d\phi_0}{1+ix\phi_0}=q^2D\,\frac{\ln(1+ix)}{ix}.$$

Using $\ln(1+ix)=\tfrac12\ln(1+x^2)+i\arctan x$, the real part is $q^2D\,(\arctan x)/x$. It tends to $q^2D$ for slow signals ($x\to0$) and to zero for fast ones ($x\to\infty$).

### 2. The energy window

Written out, the variable $x$ is

$$x=\frac{2\pi f}{\sigma vN_C}\,e^{u/kT}.$$

In a slow signal a trap exchanges most charge when the Fermi level crosses it, because $\phi_0(1-\phi_0)$ is largest at $u=E$. Choosing $x=1$ at this crossing as the limit of response gives the cut-off depth

$$E(f)=kT\ln\frac{\sigma vN_C}{2\pi f}.$$

Shallower traps follow the signal and deeper ones do not. The difference between $f_1=1$ kHz and $f_2=1$ MHz is

$$\Delta E=E(f_1)-E(f_2)=kT\ln\frac{f_2}{f_1}=0.02585\ \text{eV}\times6.9078=0.1786\ \text{eV}.$$

This is the required 0.18 eV. The cross section, speed and density of states have cancelled. So would any other criterion $x=c$, which adds $kT\ln c$ to both depths.

The position of the window does depend on these quantities. The given mass yields $v=2.294\times10^7$ cm/s and $N_C=2.589\times10^{18}$ cm⁻³, hence $\sigma vN_C=5.94\times10^{11}$ s⁻¹. The cut-off depths are 0.475 eV at 1 kHz and 0.296 eV at 1 MHz. With $\sigma=10^{-15}$ cm² they become 0.415 eV and 0.237 eV: the window moves by $kT\ln10=0.06$ eV and keeps its width.

The edges are gradual, yet the width has a meaning independent of the criterion. Because $\ln x=[u-E(f)]/kT$, the normalized real response is one function $F(u-E(f))$, falling from 1 to 0. Therefore

$$F(u-E(f_1))-F(u-E(f_2))=-\int_{E(f_2)}^{E(f_1)}F'(u-s)\,ds .$$

Integrating over $u$ first, each $s$ contributes $-[F(\infty)-F(-\infty)]=1$, so the area between the two response curves is $\Delta E$. For the example, 82 % of this area lies between the nominal edges and 18 % outside them.

### 3. The measured rise

The traps lie in parallel with the barrier capacitance $C_B$, which connects the interface to the channel. Both are in series with the oxide:

$$C_m=\mathrm{Re}\,\frac{C_{ox}(C_B+C_{it})}{C_{ox}+C_B+C_{it}}.$$

Here free electrons in the AlGaN are neglected. Since $C_{it}$ depends on $f$ and $u$ through $x$ alone, so does $C_m$. As the bias rises, a chosen capacitance level is first reached at the same $x$ for both frequencies, and the two Fermi-level depths differ by $\Delta E$.

For the example, $C_{ox}=0.3984$, $C_B=0.4206$ and $q^2D=0.3204$ µF/cm². The capacitance starts from the plateau $C_{ox}C_B/(C_{ox}+C_B)=0.2046$ µF/cm² and reaches 0.2591 µF/cm² when all traps follow. Let the onset be 10 % of this step. A calculation that sums over individual trap levels, with finite electron supply and with free electrons at the interface density throughout the barrier, puts the onset at $u=0.555$ eV for 1 kHz and 0.377 eV for 1 MHz. The unrounded difference is 0.1786 eV, and a 50 % criterion gives the same value. Each 10 % onset lies about 0.08 eV, or $3kT$, deeper than the corresponding $E(f)$. An onset therefore gives the window's width directly, but its absolute position needs the criterion as well as $\sigma$.

To convert to gate voltage, assume that the bias sweep is slow enough for the traps to follow it, even when they do not follow the test signal. Charge balance at the interface then reads

$$C_{ox}(\delta V-\delta\psi)=(C_B+q^2D)\,\delta\psi .$$

Solving for $\delta V$ and summing over the total change $\Delta\psi=\Delta E/q$,

$$\Delta V=\frac{\Delta E}{q}\left(1+\frac{C_B+q^2D}{C_{ox}}\right)=0.1786\ \text{V}\times2.860=0.511\ \text{V}.$$

The 1 kHz curve rises first, at the lower gate voltage. Solving the same relation for the trap density gives

$$q^2D=C_{ox}\left(\frac{q\,\Delta V}{\Delta E}-1\right)-C_B ,$$

which returns $2.0\times10^{12}$ eV⁻¹cm⁻² from the simulated shift. Without traps the shift formula would still give $0.1786\times(1+0.4206/0.3984)=0.367$ V. That is the limit for small $D$ only as long as free electrons in the AlGaN are neglected. In the barrier of the example, with the linear band edge of section 5, they contribute a growing part of the rise as $D$ decreases, and the shift falls below this value, to 0.33 V at $D=10^{11}$ eV⁻¹cm⁻². With the 10 % criterion the extraction formula then returns a density 6 % too low at $D=10^{12}$, less than half the true value at $3\times10^{11}$, and a negative one at $10^{11}$ eV⁻¹cm⁻².

### 4. Cross section that depends on depth

If $\sigma$ differs at the two edges, it no longer cancels:

$$\Delta E=kT\left[\ln\frac{f_2}{f_1}+\ln\frac{\sigma_{deep}}{\sigma_{shallow}}\right].$$

A cross section ten times larger at the deep edge adds 0.0595 eV and widens the window to 0.238 eV. A summation over levels with $\sigma$ varying exponentially with depth gives the same displacement of the measured rise when electron supply is ideal, and 0.236 eV with finite supply. Other variations need not do so, because the onset averages over traps at several depths: if $\sigma$ is ten times larger for all traps deeper than the midpoint of the original cut-off depths, and unchanged for the others, the 10 % onsets are displaced by only 0.21 eV. The 1 MHz onset then lies close to the step and feels traps on both sides of it. A ratio of one tenth would instead narrow the window to $0.1786-0.0595=0.119$ eV.

This matters for the extracted density. For the exponential variation, the ideal-supply shift is $2.860\times0.2381=0.681$ V. Evaluating it with the constant-$\sigma$ value 0.1786 eV gives

$$q^2D=0.3984\left(\frac{0.681}{0.1786}-1\right)-0.4206=0.70\ \text{µF/cm}^2,$$

about 2.2 times the true 0.3204 µF/cm². A thermally activated cross section does no such harm if its prefactor and activation energy are the same for all traps, since at fixed temperature it is then constant across the window.

### 5. Other limits and real devices

**Electron supply.** Thermionic flow over a barrier whose top is the interface has the conductance $G_s=q^2vn_s/(4kT)$: the flux is $vn_s/4$ each way, and a small Fermi-level difference changes one of them in proportion to $1/kT$. At $x=1$, where $\omega=\sigma vn_s$,

$$\frac{|i\omega C_{it}|}{G_s}=4\sigma D\,kT\,|\ln(1+i)|=1.8\times10^{-3}.$$

Supply is thus much faster than capture. At other $x$ the ratio still depends on $x$ alone for constant $\sigma$, so the displacement remains $\Delta E$. This fails if the band edge at the AlGaN/GaN end is the higher one. The example takes it 0.10 eV above the Fermi level; at 0.45 eV the 10 % onsets would be 0.184 eV apart and the 50 % points 0.204 eV.

**Statistics and free electrons.** At the shallow edge the Fermi-Dirac correction to $n_s$ is about $4\times10^{-6}$. Free electrons filling the whole barrier at the interface density would add 0.1 % of $q^2D$. This estimate is too low, because the band edge falls to 0.10 eV at the channel end and the density $n$ rises there. With a linear band edge, a layer at the fraction $y$ of the way from channel to interface feels the potential $y\,\delta\psi$ and passes on the fraction $y$ of its charge. The free-electron capacitance is then $(q^2t/kT)\int_0^1 n(y)\,y^2\,dy$, where $t$ is the barrier thickness, which is about 1 % of $q^2D$. With this term included, the 10 % onsets are 0.178 eV apart, about 1 meV less than $\Delta E$. Both corrections grow as the window moves towards the band edge.

**Sloping trap density.** If $D$ has the given value midway between the cut-off depths and falls by a factor $e$ per 0.30 eV into the gap, the 10 % onsets, read at the same capacitance level, are 0.162 eV apart. The cut-off depths themselves are unchanged; the reading is affected.

**Field-lowered emission.** For traps that attract electrons by a Coulomb force, a field $\mathcal F$ lowers the emission barrier by about $\sqrt{q^3\mathcal F/\pi\varepsilon}$. The field must be taken at the bias where the Fermi level crosses the trap. In the example the zero-field cut-off depths then become 0.60 and 0.39 eV, with lowerings of about 0.12 and 0.09 eV, so in terms of zero-field depths the window widens by roughly 0.03 eV. If capture is enhanced by the same factor as emission, as detailed balance requires, the 10 % onsets lie 0.204 eV apart with ideal supply but only 0.190 eV apart with finite supply.

**Real gate stacks.** The cross section is an assumed value, and a factor of ten in it moves the window by 0.06 eV, as found in section 2. Constant $\sigma$ is also the assumption that traps inside the oxide break, because electrons must tunnel to them. If the capture rate falls as $e^{-2\kappa s}$ with distance $s$, a thousandfold frequency range corresponds to

$$\Delta s=\frac{\ln(f_2/f_1)}{2\kappa}=0.87\ \text{nm}$$

for a tunnel mass of $0.3\,m_e$ and a barrier of 2.0 eV. At a given trap energy, the lower frequency then reaches traps this much deeper in the oxide. Part of the dispersion would then reflect distance. At each distance the energy window keeps its width but lies $2\kappa s\,kT$ closer to the band edge. The displacement in Fermi-level depth therefore remains $\Delta E$ if the traps are spread over distance in the same way at every energy, but a frequency no longer has a single cut-off depth. Temperature matters less: the width of the window changes by 0.6 meV/K, so 10 K of unnoticed heating adds 6 meV. For a cross section independent of temperature, the same heating moves the shallow edge about 12 meV and the deep edge about 18 meV further from the band edge; an activation energy of 0.1 eV in $\sigma$ adds about 3 meV to each. The model also treats the channel as a metal plate at the junction. Its finite width and density of states act as a capacitance in series with $C_B$. For channel densities of $5\times10^{12}$ to $10^{13}$ cm⁻² and the AlGaN edge 0.10 eV above the Fermi level, a self-consistent Schrödinger-Poisson solution that lets the electrons penetrate the barrier gives 7 to 10 µF/cm². With that edge near 0.25 eV it gives 6 to 7.5 µF/cm². For the example this lowers the effective $C_B$ by 4 to 6 % and the gate-voltage shift to about 0.50 V. Using the uncorrected $C_B$ to extract the trap density would then give a value 5 to 7 % too low. Gate leakage and lateral non-uniformity are left out of the model and not sized here.

## Calculated quantities

```
Temperature: 300 K; kT: 0.02585 eV
Frequencies: 1e+03 Hz and 1e+06 Hz
ln(f_high/f_low): 6.9078
Window kT ln(f_high/f_low): 0.1786 eV
Cross section: 1.0e-14 cm2; electron mass: 0.22 m_e
Mean thermal speed: 2.294e+07 cm/s
Density of states N_C: 2.589e+18 cm^-3
Attempt rate sigma v N_C: 5.940e+11 1/s
Cut-off depth at low frequency: 0.4748 eV
Cut-off depth at high frequency: 0.2962 eV
Cut-off depths for sigma 1e-15 cm2: 0.4152 and 0.2367 eV
Rate equation vs linear response, rel. error: 9.5e-06
Area between response curves: 0.1786 eV
Share of area inside nominal edges: 81.7 %
Oxide: 20 nm, permittivity 9.0
Barrier: 20 nm, permittivity 9.5
C_ox: 0.3984 uF/cm2; C_B: 0.4206 uF/cm2
Trap density: 2.00e+12 /(eV cm2)
Trap capacitance q^2 D: 0.3204 uF/cm2
Plateau before second rise: 0.2046 uF/cm2
Level with all traps following: 0.2591 uF/cm2
10 % onset depth, low frequency: 0.5553 eV
10 % onset depth, high frequency: 0.3768 eV
Simulated window, 10 % criterion: 0.1786 eV
Simulated window, 50 % criterion: 0.1786 eV
Simulated window, sigma 1e-15 cm2: 0.1784 eV
Gate-voltage onset shift, simulated: 0.5107 V
Gate-voltage onset shift, formula: 0.5107 V
Recovered trap density: 1.999e+12 /(eV cm2)
Window, sigma 10x larger at deep edge: 0.2381 eV
Same, simulated with ideal supply: 0.2381 eV
Same, simulated with finite supply: 0.2362 eV
Added by factor 10 in sigma: 0.0595 eV
Trap admittance / supply conductance: 1.78e-03
Assumed band edge at AlGaN/GaN end: 0.10 eV
Window if that edge is at 0.45 eV: 0.1843 eV
Apparent window, D falling by e per 0.30 eV: 0.1623 eV
Free-electron / trap capacitance, shallow edge: 1.1e-03
Fermi-Dirac correction to n_s, shallow edge: 3.7e-06
Field lowering, Coulomb traps, deep edge: 0.107 eV
Field lowering, Coulomb traps, shallow edge: 0.077 eV
Difference of field lowering: 0.029 eV
Tunnel mass 0.3 m_e, oxide barrier 2.0 eV
Border-trap distance span in oxide: 0.87 nm
Window change per kelvin: 0.595 meV/K
Oxide field change across window: 0.166 MV/cm
```
